# True CF4 flow and residence time from a nitrogen-calibrated flow controller

## Problem

A thermal mass-flow controller calibrated for nitrogen feeds CF4 into an etch chamber and reads 100 sccm. Its data sheet lists the conversion factor 0.42 for CF4 relative to nitrogen. The chamber has a volume of 20 L and is held at 20 mTorr; the gas is at 300 K. Pressure, volume and temperature are known independently of the flow.

Find the true flow of CF4 molecules. Then find the relative error of the mean residence time if the reading is taken for the true flow.

One sccm, a standard cubic centimetre per minute, is the number of ideal-gas molecules in 1 cm³ at 0 °C and 1 atm, passing per minute. It is a rate of molecules, whatever the pressure and temperature in the chamber.

## A tempting solution

"The factor 0.42 says that the sensor responds to CF4 with 0.42 times its response to nitrogen. The reading therefore shows 42 % of the gas that passes, and the true flow is

\[
\frac{100\ \text{sccm}}{0.42}=238.1\ \text{sccm}.
\]

At fixed pressure the residence time is inversely proportional to the flow. The time computed from the reading is thus 2.38 times the true time, which is an error of +138 %."

The second paragraph of this argument is sound: at fixed pressure a larger flow does mean a shorter stay. The fault lies in its first sentence, which takes the factor for a sensitivity. To see whether the sensor responds more weakly or more strongly to CF4, one must ask what it measures.

## What the sensor measures

A small part of the gas passes through a heated capillary, and the rest through a parallel bypass. Let the capillary extend from \(x=-L\) to \(x=L\), with both ends at ambient temperature, and let \(\theta(x)\) be its temperature above ambient. The wall is heated uniformly with power \(q\) per length and loses no heat sideways. Let \(K\) be the thermal conductivity of the wall times its cross-sectional area.

Assume first that the gas has the temperature of the wall at each point. If \(\dot n_s\) is the molar flow through the capillary and \(c_p\) the molar heat capacity, taken as constant along the tube, the gas carries the enthalpy \(F\theta\) per time, with

\[
F=\dot n_s c_p .
\]

The total energy current in the direction of flow is conduction plus carried enthalpy, \(-K\theta'+F\theta\). In the steady state it grows along the tube by the heat supplied:

\[
\frac{d}{dx}\left(-K\theta'+F\theta\right)=q
\quad\Longrightarrow\quad
K\theta''-F\theta'+q=0,\qquad \theta(\pm L)=0 .
\]

The gas enters this equation through \(F\) alone. The sensor does not count molecules; it measures their number per time multiplied by their heat capacity.

For a small flow the signal can be found explicitly. Without flow, \(K\theta_0''=-q\), and the cold ends give

\[
\theta_0=\frac{q}{2K}(L^2-x^2).
\]

Write \(\theta=\theta_0+\theta_1\), with \(\theta_1\) of first order in \(F\). The first-order terms of the balance are

\[
K\theta_1''=F\theta_0'=-\frac{Fq}{K}x .
\]

Dividing by \(K\) and integrating twice gives \(\theta_1=-Fqx^3/(6K^2)+ax+b\). The two end conditions require \(b=0\) and \(a=FqL^2/(6K^2)\), so that

\[
\theta_1=\frac{Fq}{6K^2}\,x(L^2-x^2).
\]

This is positive downstream and negative upstream: the gas cools the first half of the tube and warms the second. The signal \(s\) is the mean temperature of the downstream half minus that of the upstream half. The even function \(\theta_0\) cancels, and the odd function \(\theta_1\) counts twice:

\[
s=\frac{2}{L}\int_0^L\theta_1\,dx
=\frac{2}{L}\,\frac{Fq}{6K^2}\left(\frac{L^4}{2}-\frac{L^4}{4}\right)
=\frac{FqL^3}{12K^2}.
\]

Per molecule, a gas of larger heat capacity gives a larger signal. CF4 has five atoms and many vibrations, nitrogen has two atoms and one stiff vibration. The sensor therefore responds more strongly to CF4, and the reading exceeds the true flow. This is the reverse of the assumption in the tempting solution.

## The meaning of the factor

The display shows the nitrogen flow that would give the present signal. In the model above the signal grows with \(F\) at small flow, passes through a maximum and falls again at large flow. Below the maximum, where the sensor is assumed to work, equal signals mean equal \(F\), so that

\[
\dot n_s(\mathrm{CF_4})\,c_p(\mathrm{CF_4})
=\dot n_s(\mathrm{N_2})\,c_p(\mathrm{N_2}).
\]

The ratio of capillary flow to bypass flow must also be the same for both gases. It is when both paths are laminar and free of entrance losses, and when the effect of the capillary's heating on its flow is neglected: each flow is then a geometric constant times the same pressure drop divided by the same viscosity, and the viscosity drops out of the ratio. The ratio of capillary flows is then the ratio of total flows. With \(R\) for the reading and \(Q\) for the true flow,

\[
Q=C R,\qquad C\simeq\frac{c_p(\mathrm{N_2})}{c_p(\mathrm{CF_4})}<1 .
\]

The listed 0.42 is less than one and is this \(C\), the factor by which the reading is multiplied. The sensitivity to CF4 relative to nitrogen is its inverse, 2.38. A list that used the inverse convention would show a number above one for CF4, so the heat capacities settle which convention is in use.

Their size can be estimated. For an ideal gas, \(c_p/R_g\), with \(R_g\) the gas constant, contains \(3/2\) from translation, 1 from the work of expansion at constant pressure, and a rotational part of 1 for a linear and \(3/2\) for a nonlinear molecule. A harmonic vibration of wavenumber \(\tilde\nu\) has the mean thermal energy \(k_BT\,x/(e^x-1)\), where now \(x=hc\tilde\nu/(k_BT)\). Its derivative with respect to \(T\), divided by \(k_B\), is the Einstein term in

\[
\frac{c_p}{R_g}=\frac52+\left\{1\ \text{or}\ \frac32\right\}
+\sum_i\frac{x_i^2e^{x_i}}{(e^{x_i}-1)^2}.
\]

Each Einstein term lies between 0 for a frozen vibration and 1 for a classical one. CF4 has \(3\cdot5-6=9\) vibrations, so its \(c_p\) lies between \(4R_g\) and \(13R_g\). Rough wavenumbers for it are 440 (two modes), 630 (three), 910 (one) and 1280 cm⁻¹ (three); for nitrogen, 2330 cm⁻¹. At 346.7 K, the mean temperature of a capillary whose centre is 70 K above an ambient of 300 K, they give 66.82 J/(mol K) for CF4 and 29.15 J/(mol K) for nitrogen. The ratio is

\[
\frac{29.15}{66.82}=0.436 .
\]

At 300 K the ratio is 0.475, because fewer vibrations of CF4 are excited; it falls to 0.42 at 371 K. Heat capacity thus accounts for the direction and most of the size of the factor. The remaining difference between 0.436 and 0.42 is not explained by this model. Side losses and the variation of \(c_p\) along the tube, both left out, cannot close the gap at small flow: the hottest point of the capillary is at 370 K, so the local ratio of heat capacities stays above 0.42 everywhere. The supplied factor is kept as the datum of the problem.

## Does the gas follow the wall?

The argument assumed gas at wall temperature. With a finite heat exchange \(h\) per length and temperature difference, the gas temperature \(\theta_g\) obeys \(F\theta_g'=h(\theta-\theta_g)\). Away from the inlet it lags by a small amount, \(\theta_g\simeq\theta-(F/h)\theta'\). The heat taken from the wall per length is then

\[
F\theta_g'\simeq F\theta'-\frac{F^2}{h}\theta'' ,
\]

and the wall equation becomes \((K+F^2/h)\theta''-F\theta'+q=0\). The lag acts as a slight increase of \(K\), of second order in \(F\). Since \(s\) is already proportional to \(F\), it changes at third order.

A numerical solution with separate wall and gas temperatures checks the linear formula for \(s\). The capillary has \(L=15\) mm, a bore of 0.3 mm and a steel wall of 0.05 mm with conductivity 16 W/(m K). The exchange is \(h=4\pi\lambda\), with rough gas conductivities \(\lambda\) of 0.028 W/(m K) for nitrogen and 0.018 W/(m K) for CF4. For 0.5 sccm of nitrogen in the capillary the signal is 2.147 K, against 2.156 K from the linear formula. The relative deviation is −0.418 %, and at half the flow −0.105 %. This deviation contains the lag, and also the higher orders in \(F\) that the linear formula drops even for gas at wall temperature. Reversing the flow reverses the sign of \(s\), so \(s\) is odd in \(F\) and both parts begin at third order. Relative to the first-order signal they fall by a factor of four when the flow is halved, as found.

The CF4 flow that reproduces the nitrogen signal is 0.4364 times the nitrogen flow, while the heat-capacity ratio is 0.4362. In this model the gases differ in \(F\) and \(h\) alone, so the small difference comes from their unequal \(h\). For this capillary, gas conductivity hardly matters.

## The true flow

The corrected reading is

\[
Q=0.42\times100\ \text{sccm}=42\ \text{sccm}.
\]

To turn it into molecules per second, apply the ideal-gas law to 1 cm³ at \(p_0=1\) atm and \(T_0=273.15\) K, and divide by 60 s:

\[
1\ \text{sccm}=\frac{p_0\,(10^{-6}\ \text{m}^3)}{k_BT_0\,(60\ \text{s})}
=4.478\times10^{17}\ \text{s}^{-1}.
\]

The true molecular flow is

\[
\dot N=42\times4.478\times10^{17}\ \text{s}^{-1}
=1.88\times10^{19}\ \text{s}^{-1}.
\]

Taken at face value, the reading would give \(4.48\times10^{19}\) molecules per second.

The number 238.1 sccm does answer a different question. It is the reading one must set to obtain a true CF4 flow of 100 sccm, provided that the controller has the range.

## The residence time

Let the chamber hold \(N\) molecules in a steady state, with \(\dot N\) entering and leaving per second, and let no molecule return from the pump or escape into the feed line. During a long time \(\Theta\), the molecules together spend the time \(N\Theta\) in the chamber. In the same period \(\dot N\Theta\) molecules pass through, each staying \(\tau\) on average. Molecules present at the beginning or end of the period contribute a correction that does not grow with \(\Theta\). Equating the two totals and using \(pV=Nk_BT\) gives

\[
\tau=\frac{N}{\dot N}=\frac{pV}{k_BT\,\dot N}.
\]

This mean does not depend on how the gas mixes. If the gas moves through as a plug, without mixing and with the same velocity across the flow, every molecule stays for the time \(\tau\). In a perfectly mixed chamber, each molecule has the chance \(\dot N/N\) per second of leaving, so the fraction still present after a time \(t\) is \(e^{-t/\tau}\); the stays are widely spread, but their mean is again \(\tau\).

A random walk through a row of twelve unequal cells, holding the inventory of this example, tests the cases between. Its mean exit time is 0.6846 s without back-mixing, and 0.6846 s when the back-and-forth exchange between neighbouring cells is 50 times the net flow.

The inventory follows from \(p=20\) mTorr, or 2.666 Pa:

\[
N=\frac{pV}{k_BT}=1.2875\times10^{19}.
\]

The true time and the time inferred from the reading are

\[
\tau=\frac{1.2875\times10^{19}}{1.8807\times10^{19}\ \text{s}^{-1}}=0.685\ \text{s},
\qquad
\tau_R=\frac{1.2875\times10^{19}}{4.4780\times10^{19}\ \text{s}^{-1}}=0.288\ \text{s}.
\]

The inventory cancels in the relative error, which refers to the true time:

\[
\frac{\tau_R-\tau}{\tau}=\frac{\dot N}{\dot N_R}-1=C-1=-58\,\% ,
\]

where \(\dot N_R\) is the flow inferred from the reading. The inferred time is 58 % too short; the true time is 2.38 times as long. The tempting solution had both the size and the sign of the error wrong.

## When the error disappears

The result depends on what else is known. The effective pumping speed \(S\) is the volume of gas, at chamber pressure, removed per time. Since one chamber volume is removed in the mean residence time, \(\tau=V/S\). If \(S\) has been measured separately for CF4, at the same pressure and valve setting, this expression contains no flow, and the misread controller does no harm to \(\tau\).

If instead \(S\) is deduced from the flow and the pressure, it inherits the error. The true value here is

\[
S=\frac{20\ \text{L}}{0.6846\ \text{s}}=29.2\ \text{L/s},
\]

while the reading suggests 69.6 L/s, too large by the factor \(1/C\). An independent value of \(S\) for CF4 can therefore expose a missing gas correction. A value measured with nitrogen will not do without conversion, since the speed of a throttled pump depends on the gas.

## A consequence for plasma chemistry

With the discharge on, suppose that a fraction \(a\) of the CF4 fed in splits into two particles before leaving, CF3 and F, with no further reactions or wall losses. A valve keeps the total pressure fixed, the gas temperature is unchanged, the chamber is well mixed, and all particles leave with the same rate \(\nu\) per particle. Let \(N_A\) be the number of CF4 molecules and \(N_B\) the number of fragments in the chamber, and \(k_d\) the dissociation rate per CF4 molecule. In the steady state

\[
\nu N_A=(1-a)\dot N,\qquad k_dN_A=a\dot N,\qquad \nu N_B=2a\dot N .
\]

Adding the first and third equations gives \(\nu N=(1+a)\dot N\), since the fixed pressure fixes \(N=N_A+N_B\). The mean time per particle pumped out, which is also the mean stay of a carbon atom, whether in CF4 or in CF3, is therefore

\[
\frac1\nu=\frac{N}{(1+a)\dot N}=\frac{\tau}{1+a}.
\]

Dividing the second equation by the first gives \(k_d=\nu a/(1-a)\), and hence

\[
k_d=\frac{a(1+a)}{(1-a)\,\tau}.
\]

For \(k_d=0.18\) s⁻¹ the dissociated fraction is 10.07 %, and this mean time drops to \(0.6846/1.1007=0.622\) s. Someone who knows this fraction but uses \(\tau_R\) obtains \(k_d=0.429\) s⁻¹. The flow error has become a dissociation rate 2.38 times too large, which could be mistaken for a more effective plasma.

## The numbers beside a real chamber

A volume of tens of litres, a pressure of tens of millitorr and a flow of tens of sccm are roughly typical of low-pressure plasma etching. An effective speed of 29 L/s is small for a chamber with a turbomolecular pump and corresponds to a strongly throttled one.

Among the changes considered here, the largest comes from the gas temperature, since a discharge heats the gas. At 450 K and the same pressure and flow, the chamber holds fewer molecules and the true time falls by 33 %, to 0.456 s. The dissociation considered above shortens it by 9 %. If the maker refers the sccm to 20 °C instead of 0 °C, each sccm holds fewer molecules and the time rises by 7 %. These changes affect the absolute time. They leave the −58 % unchanged as long as the same temperature, dissociated fraction and reference are used with both flows.

An error in \(C\) does change the ratio. With the heat-capacity value 0.436 in place of 0.42, the true flow would be 43.6 sccm, the true time 3.7 % shorter, and the error of the inferred time −56 %. The pressure should also come from a gauge whose reading depends little on the gas, such as a capacitance manometer. If its head is heated to 45 °C, thermal transpiration can still shift the reading at this low pressure by an amount that depends on the gas, at most about 3 %. Finally, a controller already set to CF4 displays the corrected flow, and multiplying by 0.42 again would make the flow too small by the same factor by which an uncorrected reading is too large. The numerical output below lists the main values.

## Values computed for the example and the checks

```
Controller reading: 100 sccm
Supplied conversion factor: 0.42
Chamber pressure: 20 mTorr
Chamber volume: 20 L
Gas temperature: 300 K
One sccm: 4.4780e+17 molecules/s
True CF4 flow: 42 sccm
True CF4 molecular flow: 1.8807e+19 molecules/s
Flow if reading is believed: 4.4780e+19 molecules/s
Wrong flow from dividing by factor: 238.1 sccm
Molecules in chamber: 1.2875e+19
True residence time: 0.6846 s
Inferred residence time: 0.2875 s
Error of inferred time: -58 %
True time / inferred time: 2.381
True pumping speed: 29.21 L/s
Inferred pumping speed: 69.56 L/s
Cell walk, no back-mixing: mean time: 0.6846 s
Cell walk, strong back-mixing: mean time: 0.6846 s
Sensor half-length: 15 mm
Sensor bore: 0.3 mm
Sensor wall thickness: 0.05 mm
Sensor peak temperature rise: 70 K
Sensor mean temperature: 346.7 K
N2 flow through sensor: 0.5 sccm
N2 heat capacity at sensor mean: 29.15 J/(mol K)
CF4 heat capacity at sensor mean: 66.82 J/(mol K)
CF4 shift, 10 to 20 vib. levels: 6.5e-05 J/(mol K)
Sensor signal, numerical: 2.147 K
Sensor signal, linear formula: 2.156 K
Numerical minus linear signal: -0.418 %
Same at half flow: -0.105 %
Heat-capacity ratio at 300 K: 0.4754
Heat-capacity ratio at sensor mean: 0.4362
Factor from equal sensor signals: 0.4364
Temperature where ratio equals factor: 371.1 K
Flow using sensor-mean ratio: 43.62 sccm
Time change using that ratio: -3.717 %
Heated gas temperature: 450 K
Residence time in heated gas: 0.4564 s
Time change from gas heating: -33.33 %
Time change for 20 C sccm reference: 7.322 %
Chosen dissociation rate: 0.18 1/s
Dissociated fraction of feed: 10.07 %
Mean time per particle, dissociating: 0.622 s
Time change from dissociation: -9.147 %
Dissociation rate inferred from reading: 0.4286 1/s
```
